# Why the order of adding pores and particles changes the effective permittivity

## Definitions and conventions

A dielectric host of relative permittivity $k_h$ contains two kinds of inclusion: air pores (phase 1, $k_1$) and high-permittivity particles (phase 2, $k_2$). Their final volume fractions are $p$ and $q$, and the host keeps $1-p-q>0$. All phases are isotropic, linear and lossless, all inclusions are spheres, and the field is quasi-static. During mixing the current fractions are $p_1,p_2$ and $p_0=1-p_1-p_2$, and the current effective permittivity is $k$. A prime means $d/dk$.

Differential effective-medium theory builds the composite in small additions. In each one, a small representative part of the current mixture is replaced by new spheres, which see the rest as a uniform medium of permittivity $k$. This requires the new spheres to be much larger than everything already present. The order of addition is therefore an order of size: what comes first is fine, what comes last is coarse. It need not be the order of process steps. Pores of 2 nm opened at the end of a cure, between particles of 20 nm, count as "pores first".

Order A means pores first, then particles. Order B means particles first, then pores. With equal final fractions they describe two different microstructures, and volume fractions alone do not determine the permittivity of a composite. What follows shows how this enters the equations, which order gives the lower value, and how large the difference is.

## What one addition does

Place a sphere of radius $R$ and permittivity $k_i$ in a medium $k$ with uniform field $E_0$. The potential is $-E_{\rm in}r\cos\theta$ inside and $-(E_0r-b/r^2)\cos\theta$ outside. Continuity of the potential and of the normal displacement at $r=R$ gives

$$E_{\rm in}=E_0-\frac{b}{R^3},\qquad k_iE_{\rm in}=k\left(E_0+\frac{2b}{R^3}\right).$$

Inserting $b/R^3=E_0-E_{\rm in}$ into the second equation gives $k_iE_{\rm in}=k(3E_0-2E_{\rm in})$, hence

$$E_{\rm in}=\frac{3k}{k_i+2k}E_0,\qquad \frac{b}{R^3}=\frac{k_i-k}{k_i+2k}E_0 .$$

If such spheres replace a small fraction $dw_i$ of the mixture, the mean displacement changes by $(k_i-k)E_{\rm in}\,dw_i$ (in units of the vacuum permittivity), beyond $k$ times the mean field. To first order in $dw_i$ the mean field may be set to $E_0$, so

$$dk=g_i(k)\,dw_i,\qquad g_i(k)=\frac{3k(k_i-k)}{k_i+2k}.$$

The replaced material contains earlier inclusions too. With $dw=dw_1+dw_2$,

$$dp_0=-p_0\,dw,\qquad dp_i=dw_i-p_i\,dw .$$

Adding particles thus lowers the pore fraction. A better variable is the volume of phase $i$ per unit host volume, $u_i=p_i/p_0$:

$$du_i=\frac{dp_i}{p_0}-\frac{p_i\,dp_0}{p_0^2}=\frac{dw_i-p_i\,dw+p_i\,dw}{p_0}=\frac{dw_i}{p_0}.$$

A phase that is not being added keeps its $u_i$. Since $p_0(1+u_1+u_2)=1$, the growth law is

$$dk=B_1du_1+B_2du_2,\qquad B_i=p_0g_i(k),\qquad p_0=\frac1{1+u_1+u_2}.$$

Orders A and B follow opposite pairs of edges of one rectangle in the $(u_1,u_2)$ plane.

## One complete stage, and the correct fractions

Let one phase be added to a medium $m$ until it fills a fraction $f$. Then $df=(1-f)\,dw$, so $dw=-d\ln(1-f)$. The growth law $dk/g_i=dw$ is integrated with

$$\frac1{g_i}=\frac{k_i+2k}{3k(k_i-k)}=\frac1{3k}+\frac1{k_i-k}.$$

From $k=m$ at $f=0$ this gives $\frac13\ln\frac km-\ln\frac{k_i-k}{k_i-m}=-\ln(1-f)$, or

$$\frac{k_i-k}{k_i-m}\left(\frac mk\right)^{1/3}=1-f .$$

The last phase enters with its final fraction. The first is later diluted, so it must start higher. In order A the pore fraction after stage 1 is $s=p/(1-q)$, because stage 2 multiplies it by $1-q$. In order B the first particle fraction is $s'=q/(1-p)$.

Take $k_h=3$, $k_1=1$, $k_2=25$, $p=0.30$, $q=0.20$.

- Order A: $s=0.30/0.80=0.375$. The pores lower $k$ from 3 to 2.112, and 20% particles then raise it to $k_A=3.445$.
- Order B: $s'=0.20/0.70=0.286$. The particles raise $k$ from 3 to 5.624, and 30% pores then lower it to $k_B=3.854$.

The second stage of A can be checked by hand: $(25-3.445)/(25-2.112)=0.9418$ and $(2.112/3.445)^{1/3}=0.8495$, with product $0.800=1-q$. A build-up in 20,000 small replacements per stage, with all volumes tracked, ends at the same fractions and reproduces both values to within 0.001.

The gap is $k_A-k_B=-0.41$, or 10.6% of $k_B$. For a 500 nm film, the capacitance per area is 6.10 nF/cm² in order A and 6.82 nF/cm² in order B.

If 0.30 and 0.20 are used as stage fractions in both orders, the results are 3.68 for A and 3.27 for B. The sign is reversed, but the compositions now differ: A holds 24% air and 20% particles, B holds 30% air and 14% particles. That comparison says nothing about order at fixed composition.

## Why the growth law remembers its path

Add $du_1$ and then $du_2$, and compare with the reverse. The second addition acts at shifted $u$ and shifted $k$. Terms in $du_1^2$ and $du_2^2$ are the same in both sequences and cancel, which leaves $k_{12}-k_{21}=F\,du_1du_2$ with

$$F=\frac{\partial B_2}{\partial u_1}+B_1B_2'-\frac{\partial B_1}{\partial u_2}-B_2B_1'.$$

If $k$ were a function of composition alone, $F$ would vanish everywhere. Since $\partial p_0/\partial u_j=-p_0^2$,

$$F=p_0^2\left[(g_1-g_2)+(g_1g_2'-g_2g_1')\right].$$

The first bracket is dilution: a given added volume is a smaller fraction of a body that has already grown, so whichever phase comes second acts more weakly. The second bracket is the change of surroundings: the first phase alters the medium in which the second is polarized. At the start of the example $g_1=-2.57$ and $g_2=6.39$. The dilution part is $-8.96$, the surroundings part $+5.33$, and the sum $-3.63$. The two effects oppose each other, and neither alone gives the size of the gap.

To simplify $F$, write $h_i=1/g_i$, so that $g_i'=-h_i'g_i^2$. Then $g_1-g_2=g_1g_2(h_2-h_1)$ and $g_1g_2'-g_2g_1'=g_1g_2(g_1h_1'-g_2h_2')$, so

$$F=p_0^2g_1g_2\left[\left(\frac{h_1'}{h_1}-h_1\right)-\left(\frac{h_2'}{h_2}-h_2\right)\right].$$

From $h_i=(k_i+2k)/[3k(k_i-k)]$, the logarithmic derivative is

$$\frac{h_i'}{h_i}=\frac2{k_i+2k}-\frac1k+\frac1{k_i-k}.$$

Subtracting $h_i=\frac1{3k}+\frac1{k_i-k}$ leaves $\frac2{k_i+2k}-\frac4{3k}$. The last term is common to both phases and drops out. With $\frac2{k_1+2k}-\frac2{k_2+2k}=\frac{2(k_2-k_1)}{(k_1+2k)(k_2+2k)}$,

$$F=-\frac{18\,p_0^2k^2\,(k_1-k_2)(k_1-k)(k_2-k)}{(k_1+2k)^2(k_2+2k)^2}.$$

The curvature vanishes if the two inclusions have equal permittivity, or at a point where the current medium matches one of them. It contains three factors of contrast.

## Which order gives the lower value

Suppose $k_1<k_h<k_2$, as for air and high-permittivity particles. Then $k$ stays between $k_1$ and $k_2$: at $k=k_1$ adding pores changes nothing and adding particles raises $k$, and at $k=k_2$ the reverse holds. In this range $k_1-k_2<0$ and $(k_1-k)(k_2-k)<0$, so $F<0$.

A local sign becomes a global one by sweeping path B into path A. Let the final values be $U_1=p/(1-p-q)$ and $U_2=q/(1-p-q)$. Add pores up to $u_1=t$, then all particles, then the remaining pores. The choice $t=0$ is order B and $t=U_1$ is order A. On the particle leg, let $k(t,v)$ be the permittivity at $u_2=v$, and define $z=\partial_tk-B_1$. At $v=0$ the first leg obeys $\partial_tk=B_1$, so $z=0$. Along the leg $\partial_vk=B_2$, and

$$\partial_vz=\frac{\partial B_2}{\partial u_1}+B_2'(B_1+z)-\frac{\partial B_1}{\partial u_2}-B_1'B_2=F+B_2'z .$$

The solution is $F$ integrated with a positive exponential weight. On the last leg, a shift of $t$ changes $k$ at fixed $u_1$ by an amount that starts at $z$ and obeys a linear equation with coefficient $B_1'$, which supplies another positive exponential. Therefore

$$k_A-k_B=\int_0^{U_1}\!dt\int_0^{U_2}\!dv\;F\,W,\qquad W>0,$$

where

$$W=\exp\left(\int_v^{U_2}B_2'\,du_2+\int_t^{U_1}B_1'\,du_1\right),$$

with the integrals taken along the rest of the path. Within this theory, pores first gives the lower permittivity whenever $k_1<k_h<k_2$. In the example $U_1=0.60$ and $U_2=0.40$, and the area integral gives $-0.408$, equal to the difference of the two stage calculations.

The same argument holds for a rectangle that starts from any intermediate composition. In a sequence of many alternating stages, exchanging a neighbouring pair "particles, pores" for "pores, particles" thus lowers $k$ after that pair. Later stages preserve the ranking, because two solutions of the same first-order equation cannot cross. Repeated exchanges lead to order A, the opposite ones to order B, so mixed sequences lie between the two. Simultaneous addition in the fixed ratio 3:2 gives 3.63.

The physical picture follows from the intermediate media. In order A each particle is surrounded by porous material with $k$ near 2.1 at the start of stage 2, and flux passing from particle to particle must cross it. In order B the pores are isolated holes in a continuous, particle-loaded medium that starts at 5.6, and flux can pass around them.

## A check outside the differential theory

Coated spheres show the role of arrangement without any incremental mixing. For a core $c$ in a shell $m$, with core volume fraction $f$, the shell field has the form found above, with $b/R_{\rm core}^3=\beta E_0$ and $\beta=(c-m)/(c+2m)$. At the outer surface, the ratio of normal displacement to the potential amplitude per radius equals that of a uniform sphere of permittivity

$$K=m\,\frac{1+2f\beta}{1-f\beta}.$$

Such a sphere leaves a uniform field outside undisturbed if the outside medium has permittivity $K$. A medium filled with similar spheres of all sizes therefore has effective permittivity $K$. Applying the formula twice gives a core, a shell and an outer host layer.

With the example's fractions, an air core in a shell of particle material gives 5.10, and a core of particle material in an air shell gives 2.82. The composition is the same, but the high-permittivity phase is connected around the pore in one case and isolated by air in the other. Both values, like $k_A$ and $k_B$, lie within the Hashin–Shtrikman bounds for isotropic three-phase mixtures, 2.82 to 5.61. The order gap of 0.41 is thus a modest part of what arrangement can do at this composition.

## Weak contrast: the gap starts at third order

Let $a=k_1-k_h$ and $b=k_2-k_h$ be small. For one stage write $k=m+x$ and $d=k_i-m$. The stage formula becomes

$$1-\frac xd=(1-f)\left(1+\frac xm\right)^{1/3}=(1-f)\left(1+\frac x{3m}-\frac{x^2}{9m^2}+\dots\right).$$

The leading order is $x=fd$. The next term is $-d(1-f)\frac{fd}{3m}$. The third is $-d(1-f)\left[-\frac{f(1-f)d^2}{9m^2}-\frac{f^2d^2}{9m^2}\right]$, so

$$x=fd-\frac{f(1-f)d^2}{3m}+\frac{f(1-f)d^3}{9m^2}+\dots$$

Now measure permittivities in units of $k_h$. Stage 1 of order A gives $m=1+x$ with $x=sa-\frac13s(1-s)a^2+\frac19s(1-s)a^3$, and stage 2 gives

$$k_A=1+x+q(b-x)-\frac{q(1-q)(b-x)^2}{3(1+x)}+\frac{q(1-q)(b-x)^3}9 .$$

Use $(1-q)s=p$ throughout. The first order is $pa+qb$. The second is

$$-\tfrac13\left[p(1-s)a^2+q(1-q)b^2-2pq\,ab+pqs\,a^2\right].$$

Since $1-s+qs=1-p$, this equals $-\frac13[p(1-p)a^2+q(1-q)b^2-2pq\,ab]$, minus one third of the variance of the permittivity. It is symmetric in the two phases, so both orders agree through second order.

The third-order terms are

$$\frac{p(1-s)a^3}9-\frac{2pq(1-s)a^2(b-sa)}9+\frac{pq\,a(b-sa)^2}3+\frac{q(1-q)(b-sa)^3}9 .$$

Collecting powers: $b^3$ has coefficient $\frac19q(1-q)$; $ab^2$ has $\frac13pq-\frac13pq=0$; $a^2b$ has $-\frac19pq(2+s)$; and $a^3$ has $\frac19p(1-s+2qs)=\frac19p(1-p+qs)$. The sum is

$$\tfrac19\left[p(1-p)a^3+q(1-q)b^3-2pq\,a^2b+pqs\,a^2(a-b)\right].$$

Order B follows by exchanging the phases. Subtracting and restoring $k_h$,

$$k_A-k_B\simeq\frac{pq(a-b)}{9k_h^2}\left[\frac{p\,a^2}{1-q}+\frac{q\,b^2}{1-p}-2ab\right].$$

For $k_h=3$, $a=-0.6\times10^{-4}$ and $b=10^{-4}$, the full gap divided by this formula is 0.99999. The coated spheres behave alike: reducing the contrast tenfold reduces the difference between the two nestings by a factor $10^{3.00}$.

The formula is useless for the actual example, where $b/k_h$ is above 7: it gives $-4.05$ instead of $-0.41$. It does show what happens when both inclusions exceed the host. With $k_h=3$, $k_2=3.3$ and the same fractions, the gap is $-3.2\times10^{-6}$ for $k_1=3.015$ and $+5.7\times10^{-6}$ for $k_1=3.15$. It passes through zero in between, so equal results for one composition do not show that order is irrelevant.

## The model beside real films

A host near 3 is roughly typical of dense organosilicate glass, 30% porosity with 2 nm pores is plausible for a porous low-k film, and 25 is a rough value for a hafnia-like oxide. A particle content of 20% is far from usual for an interlayer dielectric, since it raises the permittivity above that of the host, and pores of 20 nm are large for such films. The example represents a filled porous dielectric, not a standard low-k product.

Real films do not fully meet the assumed size hierarchy. With 2 nm and 20 nm inclusions the size ratio between the phases is ten, not infinite. Within each stage the theory also assumes that later spheres are much larger than earlier ones of the same phase, which inclusions of similar size do not satisfy. Using the coated-sphere formula $K$ for each stage instead, a good approximation for well-separated spheres of one size, gives 3.31 for A and 3.70 for B: both values fall by 0.13 to 0.15, and the gap is near $-0.39$. This approximation ignores how neighbouring spheres are arranged, which can change either value, and the gap, by several hundredths. If the size separation between the phases is lost, simultaneous addition suggests a value near 3.6, about 0.2 from either order; this is an estimate within the same theory, uncertain by about 0.1: a periodic cubic cell with one pore and one particle gives 3.52, and the symmetric Bruggeman formula gives 3.72.

Small particles also have relatively more surface. Assume a skin 0.2 nm thick with permittivity 10. A 20 nm particle then acts like a uniform one with $k_2=23.7$, a 2 nm particle like one with 16.2. Order A, with large particles, falls to 3.42, and order B, with small ones, to 3.49. The gap shrinks from 0.41 to 0.07, so this surface effect can nearly hide the order effect.

The other corrections, with everything else held fixed, are:

- **Water in 2% of the pore volume (permittivity 78).** As a continuous wall film it gives 4.13 for A and 4.34 for B. As isolated droplets it gives 3.49 and 3.88. The wall film is an extreme case, since even in a 20 nm pore it would be about 0.07 nm thick, less than a molecule. The droplet case is also idealized: in a 2 nm pore it would hold about three molecules, for which the bulk value 78 does not apply.
- **Randomly oriented elongated particles of aspect ratio 2.** They give 3.57 and 3.95, so both values rise by about 0.1 and the gap hardly changes.
- **Frequency.** At 10 GHz the wave number times the radius of a 20 nm inclusion is $4\times10^{-6}$, so retardation is negligible. For a particle conductivity of $10^{-12}$ S/cm, a single-sphere estimate puts the interfacial relaxation near 0.06 Hz, and the loss peak of the composite lies near 0.05 Hz in order A and 0.037 Hz in order B; conduction in the particles can be neglected well above that.

Pore connection, particle contact and percolation lie outside the model and can move the result further within the bounds.

Local fields can exceed the applied field in both orders. At an applied 1 MV/cm, the field just outside the pole of a coarse particle in order A is about 2.4 MV/cm, if its surroundings act as a uniform medium of permittivity $k_A$. This is a low estimate for particles of similar size, which touch particle-free porous material with $k=2.11$. For such particles the coated-sphere formula gives 3.289 in place of $k_A$, so the mean field in the particles is $(3.289-2.112)/[0.20\,(25-2.112)]=0.26$ MV/cm, and continuity of the normal displacement then gives about $0.26\times25/2.11\approx3.0$ MV/cm at a typical pole. A random arrangement raises this to roughly 3.2 MV/cm, and the hierarchical value $k_A=3.445$ would give 3.4 MV/cm. Close neighbours can raise the field at individual poles well above this. A 20 nm pore in order B carries 1.3 MV/cm and 2.7 V. The mean over all pores is a little lower, $(3.854-5.624)/[0.30\,(1-5.624)]=1.28$ MV/cm, and about 1.24 MV/cm for pores of one size. An electron crossing a pore thus gains about 2.5 to 2.7 eV, somewhat more or less depending on its neighbours, still well below the roughly 10 eV or more needed to ionize air molecules. These two estimates concern different places and do not rank the orders: particles in order B also concentrate the field at their poles.

## What to do in practice

1. Choose the order from measured sizes, not from the process sequence. If the pores are much finer than the particles, use order A; if much coarser, order B.
2. Fix the final fractions and compute the first-stage fraction as $p/(1-q)$ or $q/(1-p)$.
3. If the sizes are comparable, calculate both orders and report the spread as a model uncertainty. It is not a bound; for isotropic mixtures the Hashin–Shtrikman limits serve that purpose.
4. When porosity is extracted from a measured capacitance, state the assumed order. In the example the same composition differs by 0.72 nF/cm² between orders.
5. Before attributing a difference of a few tenths in permittivity to order, determine the water content and the permittivity of the particles at their actual size. In the example, the particle skin lowers order B by 0.37, comparable to the order effect. Water at 2% of the pore volume does as much only in the extreme wall-film case; as droplets inside every pore it shifts the result by 0.03 to 0.04, and gathered in completely filled pores by about 0.09. To shift order A by 0.41, about 9% of the pores would have to be completely filled, or about 17% of the pore volume taken by droplets.

The numerical output below lists the main values used here.

## Calculated quantities

```
Relative permittivities have no unit; A = pores first, B = particles first
Host, air, particle permittivity: 3.0, 1.0, 25.0
Final air, particle, host fraction: 0.30, 0.20, 0.50
Added air, particle volume per host volume: 0.60, 0.40
A stage 1 air fraction: 0.3750
A after stage 1: 2.1120
A final permittivity: 3.4453
B stage 1 particle fraction: 0.2857
B after stage 1: 5.6239
B final permittivity: 3.8535
Gap A-B: -0.4082
Gap relative to B: -10.59 %
Small-step build A: 3.4453
Small-step build B: 3.8535
Simultaneous addition, fixed ratio: 3.6307
Hashin-Shtrikman bounds: 2.8214, 5.6081
Gain g1 of air in host: -2.5714
Gain g2 of particles in host: 6.3871
Curvature at start, dilution part: -8.9585
Curvature at start, surroundings part: 5.3256
Curvature at start, total: -3.6330
Gap from swept area integral: -0.4082
Equal stage fractions 0.30, 0.20: A 3.6757, B 3.2682
  their air, particle: A 0.24, 0.20; B 0.30, 0.14
Weak contrast gap / third-order formula: 0.999989
Third-order formula misused on example: -4.0495
Gap, inclusions 3.015 and 3.3: -3.164e-06
Gap, inclusions 3.15 and 3.3: 5.715e-06
Nested spheres, air core: 5.1023
Nested spheres, particle core: 2.8242
Nested gap, power of contrast: 2.9999
Film thickness: 500 nm
Capacitance A: 6.101 nF/cm2
Capacitance B: 6.824 nF/cm2
Water permittivity, share of pore volume: 78, 0.02
Water as wall film: A 4.1330, B 4.3414
Water as droplets: A 3.4895, B 3.8833
Particles of aspect ratio 2: A 3.5706, B 3.9530
Small, large inclusion diameter: 2, 20 nm
Particle skin: 0.2 nm, permittivity 10
Particle with skin, large, small: 23.715, 16.174
With particle skin: A 3.4201, B 3.4877
Applied field: 1.00 MV/cm
Field in large pore, B: 1.328 MV/cm
Voltage across large pore, B: 2.655 V
Field at particle pole, A: 2.352 MV/cm
Signal frequency: 10 GHz
Wave number times large radius: 4.11e-06
Particle conductivity: 1e-12 S/cm
Interfacial relaxation frequency: 0.056 Hz
```
